# Vineyard prefactors from log-determinants and one Lanczos eigenvalue: verification in Python

```python
# RESULT UNDER TEST
# Vineyard prefactor of a thermally activated jump in a periodic cell:
#   nu = sqrt(|lam| * det(A_min) / |det(A_sad)|) / (2 pi)
# A   = Q D Q + s P, D = mass-weighted Hessian, P = projector on rigid
#       translations, Q = 1 - P, s > 0 an arbitrary shift
# lam = the single negative eigenvalue of A_sad, found by Lanczos
# The reference is the full spectrum of the unshifted D.
# Working units: eV, angstrom, atomic mass unit u.
import time
import numpy as np
from scipy import constants as const
from scipy.linalg import ldl, eigvalsh
from scipy.optimize import minimize, minimize_scalar

DEPTH, ALPHA, R_PAIR = 0.30, 1.4, 2.8      # Morse parameters
R_ON, R_CUT = 3.0, 5.2                     # taper range
MASS, TEMP, EXPANSION = 64.0, 800.0, 0.01
KB = const.k / const.e                     # eV/K
OMEGA = np.sqrt(const.e * 1e20 / const.atomic_mass)  # rad/s per sqrt(eV/A^2/u)
HBAR = const.hbar / const.e                # eV s
rng = np.random.default_rng(7)


def pair(r):
    """Tapered Morse energy with first and second derivatives."""
    e = np.exp(-ALPHA * (r - R_PAIR))
    v = DEPTH * (e * e - 2 * e)
    v1 = -2 * ALPHA * DEPTH * (e * e - e)
    v2 = 2 * ALPHA**2 * DEPTH * (2 * e * e - e)
    w = R_CUT - R_ON
    x = np.clip((r - R_ON) / w, 0.0, 1.0)
    f = 1 - 10 * x**3 + 15 * x**4 - 6 * x**5
    f1 = -30 * x**2 * (1 - x)**2 / w
    f2 = -60 * x * (1 - x) * (1 - 2 * x) / w**2
    return v * f, v1 * f + v * f1, v2 * f + 2 * v1 * f1 + v * f2


def evaluate(pos, box, want_hessian=True):
    """Energy, gradient and (optionally) Hessian of the periodic cell."""
    n = len(pos)
    d = pos[:, None] - pos[None]
    d -= box * np.round(d / box)
    r = np.sqrt((d**2).sum(-1))
    np.fill_diagonal(r, 10 * R_CUT)        # no self-interaction
    v, v1, v2 = pair(r)
    t = v1 / r
    grad = (t[..., None] * d).sum(1).ravel()
    if not want_hessian:
        return 0.5 * v.sum(), grad
    u = d / r[..., None]
    block = -((v2 - t)[..., None, None] * u[..., :, None] * u[..., None, :]
              + t[..., None, None] * np.eye(3))
    idx = np.arange(n)
    block[idx, idx] = -block.sum(1)
    return 0.5 * v.sum(), grad, block.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)


def fcc(cells, a):
    basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    corner = np.array(list(np.ndindex(cells, cells, cells)), float)
    return a * (corner[:, None] + basis).reshape(-1, 3)


def translations(masses):
    """Orthonormal mass-weighted rigid translations, shape (3N, 3)."""
    return np.kron(np.sqrt(masses)[:, None], np.eye(3)) / np.sqrt(masses.sum())


def stationary(pos, box):
    """Newton search for the nearby stationary point."""
    pos = pos.copy()
    trans = translations(np.ones(len(pos)))
    for _ in range(60):
        energy, grad, hess = evaluate(pos, box)
        if abs(grad).max() < 1e-10:
            return pos, energy, hess
        step = np.linalg.solve(hess + 5.0 * trans @ trans.T, -grad)
        step *= min(1.0, 0.2 / abs(step).max())
        pos += step.reshape(-1, 3)
    raise RuntimeError("Newton search did not converge")


def vacancy_jump(cells, a):
    """Relaxed minimum and saddle; atom 0 is the jumping atom."""
    box = cells * a
    assert R_CUT < box / 2
    start = fcc(cells, a)[1:]              # the site at the origin is vacant
    middle = start.copy()
    middle[0] = a * np.array([.25, .25, 0])
    return box, stationary(start, box), stationary(middle, box)


def mass_weight(hess, masses):
    root = np.repeat(np.sqrt(masses), 3)
    return hess / np.outer(root, root)


def shifted(hess, masses, s):
    """Q D Q + s P, built with rank-three updates."""
    dyn, e = mass_weight(hess, masses), translations(masses)
    de = dyn @ e
    out = dyn - de @ e.T - e @ de.T + e @ (e.T @ de + s * np.eye(3)) @ e.T
    return 0.5 * (out + out.T)


def logdet_inertia(matrix):
    """ln|det| and number of negative eigenvalues from L B L^T."""
    b = ldl(matrix)[1]
    n, i, values = len(b), 0, []
    while i < n:
        if i + 1 < n and b[i + 1, i] != 0:
            values.extend(np.linalg.eigvalsh(b[i:i + 2, i:i + 2]))
            i += 2
        else:
            values.append(b[i, i])
            i += 1
    values = np.array(values)
    return np.log(abs(values)).sum(), int((values < 0).sum())


def lanczos_lowest(matrix, start, tol, max_steps=250):
    """Lowest Ritz value, its residual, number of products, Ritz vector."""
    basis, diag, off = [start / np.linalg.norm(start)], [], []
    for k in range(1, max_steps + 1):
        w = matrix @ basis[-1]
        diag.append(basis[-1] @ w)
        q = np.array(basis)
        for _ in range(2):                 # full reorthogonalisation
            w = w - q.T @ (q @ w)
        beta = np.linalg.norm(w)
        tri = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
        theta, y = np.linalg.eigh(tri)
        residual = beta * abs(y[-1, 0])
        if residual < tol * abs(theta[0]):
            break
        off.append(beta)
        basis.append(w / beta)
    return theta[0], residual, k, q.T @ y[:, 0]


def atom_vector(n_atoms, direction):
    v = np.zeros(3 * n_atoms)
    v[:3] = direction
    return v


def prefactor(h_min, h_sad, masses, s, start=None):
    """Log-determinant route; frequency in THz plus intermediate data."""
    a_min, a_sad = shifted(h_min, masses, s), shifted(h_sad, masses, s)
    ln_min, neg_min = logdet_inertia(a_min)
    ln_sad, neg_sad = logdet_inertia(a_sad)
    assert neg_min == 0 and neg_sad == 1
    if start is None:
        start = atom_vector(len(masses), [1, 1, 0])
    theta, res, steps, vec = lanczos_lowest(a_sad, start, 1e-4)
    assert theta < 0
    nu = np.sqrt(-theta) * np.exp(0.5 * (ln_min - ln_sad)) / (2 * np.pi)
    return dict(nu=nu * OMEGA / 1e12, ln_min=ln_min, ln_sad=ln_sad,
                theta=theta, res=res, steps=steps, vec=vec)


def spectrum(hess, masses):
    """Eigenvalues of the unshifted D without its three null values."""
    lam = eigvalsh(mass_weight(hess, masses))
    order = np.argsort(abs(lam))
    assert abs(lam[order[2]]) < 1e-8 * abs(lam[order[3]])
    return np.sort(lam[order[3:]])


def direct_prefactor(lam_min, lam_sad):
    """Ratio of real frequencies, the unstable one left out, in THz."""
    assert lam_min[0] > 0 and lam_sad[0] < 0 < lam_sad[1]
    log_nu = 0.5 * (np.log(lam_min).sum() - np.log(lam_sad[1:]).sum())
    return np.exp(log_nu) / (2 * np.pi) * OMEGA / 1e12


# --- rate law: exact flux against the harmonic formula, two dimensions ---
def flux_ratio(beta):
    k, c = 4.0, 0.5                        # V=(x^2-1)^2+k(y-cx)^2/2, mass 1
    sad = np.array([[-4 + c * c * k, -c * k], [-c * k, k]])
    low = np.array([[8 + c * c * k, -c * k], [-c * k, k]])
    lam, vec = np.linalg.eigh(sad)
    e = vec[:, 0] * np.sign(vec[0, 0])
    h = 0.01
    q, p = np.arange(0, 3 + h / 2, h)[:, None], np.arange(-3, 3 + h / 2, h)
    x, y = q * e[0] - p * e[1], q * e[1] + p * e[0]
    weight = np.exp(-beta * ((x * x - 1)**2 + 0.5 * k * (y - c * x)**2))
    volume = (weight.sum() - 0.5 * weight[0].sum()) * h * h
    exact = weight[0].sum() * h / volume / np.sqrt(2 * np.pi * beta)
    nu = np.sqrt(-lam[0] * np.linalg.det(low) / abs(np.linalg.det(sad)))
    return exact / (nu / (2 * np.pi) * np.exp(-beta))


flux20, flux40 = flux_ratio(20.0), flux_ratio(40.0)
assert abs(flux40 - 1) < 0.02
assert 1.7 < (flux20 - 1) / (flux40 - 1) < 2.4   # error falls like T

# --- crystal, minimum and saddle ---
lattice = minimize_scalar(
    lambda a: evaluate(fcc(3, a), 3 * a, False)[0] / 108,
    bounds=(3.5, 3.95), method="bounded", options={"xatol": 1e-9})
A0 = lattice.x
assert 3.51 < A0 < 3.94
box, (x_min, e_min, h_min), (x_sad, e_sad, h_sad) = vacancy_jump(3, A0)
n_atoms = len(x_min)
barrier = e_sad - e_min
assert barrier > 0

# derivatives against finite differences
v = rng.normal(size=3 * n_atoms)
v /= np.linalg.norm(v)
dv = 1e-4 * v.reshape(-1, 3)
fd = (evaluate(x_sad + dv, box, False)[1]
      - evaluate(x_sad - dv, box, False)[1]) / 2e-4
assert np.linalg.norm(fd - h_sad @ v) < 1e-5 * np.linalg.norm(fd)
x_off = x_sad + 0.05 * rng.normal(size=x_sad.shape)
fd = (evaluate(x_off + dv, box, False)[0]
      - evaluate(x_off - dv, box, False)[0]) / 2e-4
assert abs(fd - evaluate(x_off, box, False)[1] @ v) < 1e-6

# --- prefactor by both routes ---
masses = np.full(n_atoms, MASS)
shift = np.trace(mass_weight(h_min, masses)) / (3 * n_atoms)
out = prefactor(h_min, h_sad, masses, shift)
lam_min, lam_sad = spectrum(h_min, masses), spectrum(h_sad, masses)
nu_full = direct_prefactor(lam_min, lam_sad)
rel_bound = 0.5 * (out["res"] / out["theta"])**2
rel_error = abs(out["nu"] / nu_full - 1)
assert rel_error < rel_bound + 1e-10       # 1e-10 allows for rounding
ritz_error = out["theta"] - lam_sad[0]
assert -1e-12 < ritz_error < out["res"]**2 / abs(out["theta"]) + 1e-12
for factor in (0.01, 100.0):               # the shift must drop out
    other = prefactor(h_min, h_sad, masses, factor * shift)["nu"]
    assert abs(other / nu_full - 1) < 2e-8
random_run = prefactor(h_min, h_sad, masses, shift,
                       rng.normal(size=3 * n_atoms))
assert abs(random_run["nu"] / nu_full - 1) < 2e-8

# a start vector of the wrong symmetry misses the unstable mode until
# rounding errors, after many more products, let it in
wrong = lanczos_lowest(shifted(h_sad, masses, shift),
                       atom_vector(n_atoms, [0, 0, 1]), 0.0, 12)[0]
assert wrong > 0

# the saddle joins two equivalent minima
ends = []
for sign in (1, -1):
    start = x_sad.ravel() + sign * 0.3 * out["vec"]
    fit = minimize(lambda z: evaluate(z.reshape(-1, 3), box, False), start,
                   jac=True, method="L-BFGS-B",
                   options={"ftol": 1e-15, "gtol": 1e-6, "maxiter": 1000})
    assert abs(fit.fun - e_min) < 1e-5
    end = fit.x.reshape(-1, 3)
    ends.append(end[0] - end.mean(0))
jump_length = np.linalg.norm(ends[0] - ends[1])
assert jump_length > 0.8 * A0 / np.sqrt(2)

# --- unequal masses and the reduced determinant ---
heavy = masses.copy()
heavy[0] *= 2
out_heavy = prefactor(h_min, h_sad, heavy, shift)
nu_heavy = direct_prefactor(spectrum(h_min, heavy), spectrum(h_sad, heavy))
assert abs(out_heavy["nu"] / nu_heavy - 1) < 2e-8
ln_ratio = out["ln_min"] - out["ln_sad"]
assert abs(out_heavy["ln_min"] - out_heavy["ln_sad"] - ln_ratio) < 1e-8
assert 1 / np.sqrt(2) < nu_heavy / nu_full < 1
for hess, key in ((h_min, "ln_min"), (h_sad, "ln_sad")):
    reduced = np.linalg.slogdet(hess[3:, 3:])[1]
    reduced += 3 * np.log(heavy.sum()) - 3 * np.log(heavy).sum()
    assert abs(reduced - (out_heavy[key] - 3 * np.log(shift))) < 1e-7


# --- quantum correction: trace formula against full harmonic product ---
def quantum_logs(temp):
    scale = HBAR * OMEGA / (KB * temp)
    um, us = scale * np.sqrt(lam_min) / 2, scale * np.sqrt(lam_sad[1:]) / 2
    ub = scale * np.sqrt(-lam_sad[0]) / 2
    full = (np.log(np.sinh(um) / um).sum() - np.log(np.sinh(us) / us).sum()
            + np.log(ub / np.sin(ub)))
    trace = np.trace(h_min) / MASS - np.trace(h_sad) / MASS
    return full, scale**2 * trace / 24


q_full, q_trace = quantum_logs(TEMP)
q_full2, q_trace2 = quantum_logs(2 * TEMP)
assert 12 < (q_full - q_trace) / (q_full2 - q_trace2) < 20  # error ~ T^-4
t_cross = HBAR * OMEGA * np.sqrt(-lam_sad[0]) / (2 * np.pi * KB)


# --- anharmonicity of the jumping atom, all other atoms frozen ---
def atom_energy(points, others):
    d = points[:, None] - others[None]
    d -= box * np.round(d / box)
    return pair(np.sqrt((d**2).sum(-1)))[0].sum(1)


def local_anharmonic(temp):
    kt, half = KB * temp, 0.6 * np.sqrt(temp / TEMP)
    plane = np.array([[1, -1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)
    grid = np.linspace(-half, half, 25)
    ratios = []
    for pos, hess, axes in ((x_min, h_min, np.eye(3)), (x_sad, h_sad, plane)):
        dim = len(axes)
        mesh = np.stack(np.meshgrid(*[grid] * dim, indexing="ij"), -1)
        points = pos[0] + mesh.reshape(-1, dim) @ axes
        e = atom_energy(points, pos[1:]) - atom_energy(pos[:1], pos[1:])
        exact = np.exp(-e / kt).sum() * (grid[1] - grid[0])**dim
        local = np.linalg.det(axes @ hess[:3, :3] @ axes.T)
        ratios.append(exact * np.sqrt(local) / (2 * np.pi * kt)**(dim / 2))
    return ratios[1] / ratios[0]


anharmonic = local_anharmonic(TEMP)
assert abs(local_anharmonic(TEMP / 100) - 1) < 0.01

# --- larger cell, with timings of the two routes ---
_, (xb, eb_min, hb_min), (_, eb_sad, hb_sad) = vacancy_jump(4, A0)
masses_b = np.full(len(xb), MASS)
t0 = time.perf_counter()
big = prefactor(hb_min, hb_sad, masses_b, shift)
t1 = time.perf_counter()
nu_big = direct_prefactor(spectrum(hb_min, masses_b),
                          spectrum(hb_sad, masses_b))
t2 = time.perf_counter()
assert abs(big["nu"] / nu_big - 1) < 2e-8

# --- expanded lattice ---
_, (_, ee_min, he_min), (_, ee_sad, he_sad) = vacancy_jump(
    3, A0 * (1 + EXPANSION))
expanded = prefactor(he_min, he_sad, masses, shift)
barrier_exp = ee_sad - ee_min

# --- jump rate and vacancy diffusivity ---
kt = KB * TEMP
rate = out["nu"] * 1e12 * np.exp(-barrier / kt)
rate_exp = expanded["nu"] * 1e12 * np.exp(-barrier_exp / kt)
rate_big = big["nu"] * 1e12 * np.exp(-(eb_sad - eb_min) / kt)
sites = fcc(3, A0)
sites -= box * np.round(sites / box)
length = np.linalg.norm(sites, axis=1)
jumps = sites[(length > 0.1) & (length < 0.8 * A0)]
assert len(jumps) == 12
tensor = 0.5 * rate * jumps.T @ jumps
assert np.allclose(tensor, A0**2 * rate * np.eye(3), rtol=1e-9,
                   atol=1e-9 * A0**2 * rate)

gate = x_sad[1:] - x_sad[0]
gate -= box * np.round(gate / box)
ln_s3 = 3 * np.log(shift)
print(f"Morse depth {DEPTH:.2f} eV, inverse width {ALPHA:.1f} 1/A")
print(f"Morse pair distance {R_PAIR:.1f} A, taper {R_ON:.1f} to {R_CUT:.1f} A")
print(f"atomic mass {MASS:.0f} u, temperature {TEMP:.0f} K")
print(f"2D test, exact/harmonic rate at E/kT=20: {flux20:.5f}")
print(f"2D test, exact/harmonic rate at E/kT=40: {flux40:.5f}")
print(f"lattice constant {A0:.4f} A")
print(f"energy per atom, perfect crystal {lattice.fun:.4f} eV")
print(f"atoms {n_atoms}, coordinates {3 * n_atoms}")
print(f"nearest distance of jumping atom at saddle "
      f"{np.linalg.norm(gate, axis=1).min():.4f} A")
print(f"jump length between relaxed minima {jump_length:.4f} A")
print(f"barrier {barrier:.5f} eV")
print(f"shift s {shift:.6f} eV/(A^2 u)")
print(f"ln det' minimum {out['ln_min'] - ln_s3:.6f} (eV/(A^2 u) units)")
print(f"ln |det'| saddle {out['ln_sad'] - ln_s3:.6f} (same units)")
print(f"difference of the two logs {ln_ratio:.6f}")
print("negative eigenvalues from L B L^T: minimum "
      f"{logdet_inertia(shifted(h_min, masses, shift))[1]}, saddle "
      f"{logdet_inertia(shifted(h_sad, masses, shift))[1]}")
print(f"Lanczos eigenvalue {out['theta']:.9f} eV/(A^2 u)")
print(f"full-spectrum eigenvalue {lam_sad[0]:.9f} eV/(A^2 u)")
print(f"next saddle eigenvalue {lam_sad[1]:.6f} eV/(A^2 u)")
print(f"Lanczos residual {out['res']:.2e} eV/(A^2 u)")
print(f"Lanczos products: jump start {out['steps']}, "
      f"random start {random_run['steps']}")
print(f"wrong-symmetry start, 12 products: {wrong:.6f} eV/(A^2 u)")
print(f"unstable frequency "
      f"{np.sqrt(-out['theta']) * OMEGA / 2e12 / np.pi:.4f} THz (imaginary)")
print(f"prefactor, log-determinants {out['nu']:.8f} THz")
print(f"prefactor, full diagonalisation {nu_full:.8f} THz")
print(f"prefactor as quantum h nu {out['nu'] * 1e15 * const.h / const.e:.3f} meV")
print(f"relative difference {rel_error:.1e}, certified bound {rel_bound:.1e}")
print(f"prefactor, jumping mass doubled {nu_heavy:.4f} THz")
print(f"its ratio to the equal-mass value {nu_heavy / nu_full:.4f}")
print(f"jump rate to one neighbour {rate:.3e} 1/s")
print(f"vacancy diffusivity {A0**2 * rate * 1e-16:.3e} cm2/s")
print(f"{len(xb)} atoms: barrier {eb_sad - eb_min:.5f} eV")
print(f"{len(xb)} atoms: prefactor {big['nu']:.4f} THz")
print(f"{len(xb)} atoms: rate / small-cell rate {rate_big / rate:.4f}")
print(f"{len(xb)} atoms: log-determinant route {1e3 * (t1 - t0):.0f} ms")
print(f"{len(xb)} atoms: full diagonalisation {1e3 * (t2 - t1):.0f} ms")
print(f"lattice expanded by {100 * EXPANSION:.0f} percent: "
      f"barrier {barrier_exp:.5f} eV")
print(f"expanded lattice: prefactor {expanded['nu']:.4f} THz")
print(f"expanded lattice: rate / unexpanded rate {rate_exp / rate:.4f}")
print(f"ln quantum correction, full product {q_full:.6f}")
print(f"ln quantum correction, trace formula {q_trace:.6f}")
print(f"harmonic tunnelling factor diverges at {t_cross:.1f} K")
print(f"local anharmonic factor on the rate {anharmonic:.4f}")
print("tests ok")
```

Output:

```
Morse depth 0.30 eV, inverse width 1.4 1/A
Morse pair distance 2.8 A, taper 3.0 to 5.2 A
atomic mass 64 u, temperature 800 K
2D test, exact/harmonic rate at E/kT=20: 0.99012
2D test, exact/harmonic rate at E/kT=40: 0.99518
lattice constant 3.7081 A
energy per atom, perfect crystal -2.1036 eV
atoms 107, coordinates 321
nearest distance of jumping atom at saddle 2.4617 A
jump length between relaxed minima 2.4933 A
barrier 0.37788 eV
shift s 0.113418 eV/(A^2 u)
ln det' minimum -774.874394 (eV/(A^2 u) units)
ln |det'| saddle -776.992351 (same units)
difference of the two logs 2.117957
negative eigenvalues from L B L^T: minimum 0, saddle 1
Lanczos eigenvalue -0.012484026 eV/(A^2 u)
full-spectrum eigenvalue -0.012484026 eV/(A^2 u)
next saddle eigenvalue 0.006972 eV/(A^2 u)
Lanczos residual 8.28e-07 eV/(A^2 u)
Lanczos products: jump start 18, random start 25
wrong-symmetry start, 12 products: 0.013771 eV/(A^2 u)
unstable frequency 1.7467 THz (imaginary)
prefactor, log-determinants 5.03658998 THz
prefactor, full diagonalisation 5.03658998 THz
prefactor as quantum h nu 20.830 meV
relative difference 3.7e-10, certified bound 2.2e-09
prefactor, jumping mass doubled 3.6505 THz
its ratio to the equal-mass value 0.7248
jump rate to one neighbour 2.097e+10 1/s
vacancy diffusivity 2.884e-05 cm2/s
255 atoms: barrier 0.38105 eV
255 atoms: prefactor 5.0580 THz
255 atoms: rate / small-cell rate 0.9591
255 atoms: log-determinant route 124 ms
255 atoms: full diagonalisation 169 ms
lattice expanded by 1 percent: barrier 0.36369 eV
expanded lattice: prefactor 4.9520 THz
expanded lattice: rate / unexpanded rate 1.2079
ln quantum correction, full product -0.004589
ln quantum correction, trace formula -0.004618
harmonic tunnelling factor diverges at 13.3 K
local anharmonic factor on the rate 1.0088
tests ok
```
